# Coupled Surface Plasmons of a Thin Drude Film and Their Splitting: a numerical check

```python
"""
Result under test: a free-standing Drude film (thickness d, vacuum outside,
no retardation) has two surface-plasmon branches
    E_pm^2 = (Ep^2 / 2) * (1 +- exp(-q d)),
lower branch: even potential, upper branch: odd potential.
The splitting of the squares is exactly Ep^2 exp(-q d); the splitting
E_plus - E_minus lies between 1 and sqrt(2) times (Ep/sqrt 2) exp(-q d)
and approaches the lower bound for large q d.
Symbols: E = hbar*omega in eV, Ep = plasma energy, q = in-plane wavevector
in 1/nm, d in nm, gamma = damping energy in eV, eps = 1 - Ep^2/E^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh, eigvalsh_tridiagonal
from scipy.optimize import brentq

# ---------- model parameters (round values) ----------
Ep, gamma, d = 15.0, 1.0, 5.0
q_list = [0.1, 0.2, 0.4, 0.8]
q_main = 0.2
beam_keV, angle_spread_mrad = 200.0, 0.02
coat_nm, coat_eps = 2.0, 3.0
temperature = 300.0
hbar_c = sc.hbar * sc.c / sc.e * 1e9            # eV nm
Es = Ep / np.sqrt(2)


def branches(q, thickness=d):
    x = np.exp(-q * thickness)
    return Es * np.sqrt(1 - x), Es * np.sqrt(1 + x)


def inferred_thickness(low, high, q):
    return np.log((high**2 + low**2) / (high**2 - low**2)) / q


# ---------- finite elements on a uniform grid, zero field far away ----------
def assemble(stiffness, mass, h):
    """Linear elements for int(stiffness*f'^2 + mass*f^2), inner nodes."""
    on_cell = stiffness / h + mass * h / 3
    off_cell = -stiffness / h + mass * h / 6
    return on_cell[:-1] + on_cell[1:], off_cell[1:-1]


def dense(diagonal, off):
    return np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)


def film_mask(n_film, n_out=400):
    mask = np.zeros(n_film + 2 * n_out)
    mask[n_out:n_out + n_film] = 1.0
    return mask


def fem_modes(q, thickness, n_film, n_coat=0, eps_coat=1.0):
    """div(eps grad phi)=0 as eigenproblem for (E/Ep)^2; surface modes only."""
    h = thickness / n_film
    film = film_mask(n_film)
    background = np.ones_like(film)
    first = 400
    background[first - n_coat:first] = eps_coat
    background[first + n_film:first + n_film + n_coat] = eps_coat
    a = dense(*assemble(film, q**2 * film, h))
    b = dense(*assemble(background, q**2 * background, h))
    w, v = eigh(a, b)
    chosen = np.where((w > 1e-6) & (w < 1 - 1e-6))[0]
    assert len(chosen) == 2
    parity = [v[:, i] @ v[::-1, i] / (v[:, i] @ v[:, i]) for i in chosen]
    return w[chosen], parity


# ---------- test of both branches, parity, splitting law, inversion ----------
fem_split = []
largest_deviation = 0.0
for q in q_list:
    w, parity = fem_modes(q, d, int(round(q * d / 0.025)))
    low, high = Ep * np.sqrt(w)
    x = np.exp(-q * d)
    expected = np.array(branches(q))
    deviation = np.max(np.abs(np.array([low, high]) - expected))
    largest_deviation = max(largest_deviation, deviation)
    assert deviation < 2e-3
    assert parity[0] > 0.999 and parity[1] < -0.999
    assert abs((w[1] - w[0]) / x - 1) < 5e-4
    assert abs((1 - 1 / w[0]) * np.tanh(q * d / 2) + 1) < 5e-4
    assert abs((1 - 1 / w[1]) / np.tanh(q * d / 2) + 1) < 5e-4
    ratio = (high - low) / (Es * x)
    assert 1 - 2e-4 < ratio < np.sqrt(2)
    assert abs((high - low)**2 / (Ep**2 * (1 - np.sqrt(1 - x*x))) - 1) < 1e-3
    assert abs(inferred_thickness(low, high, q) - d) < 5e-3
    if q == 0.4:
        assert abs(ratio - 1 - x**2 / 8) < 5e-4
    fem_split.append(high - low)
fem_slope = np.log(fem_split[3] / fem_split[2]) / (d * (q_list[3] - q_list[2]))
assert abs(fem_slope + 1) < 3e-3
# Very thin film: square-root law of the lower branch, next order is qd/2.
w_thin, _ = fem_modes(q_main, 0.05 / q_main, 2)
assert abs(w_thin[0] / 0.025 - 1) < 0.03

# ---------- field of a charge sheet from summed line charges ----------
sheet_factor = {}
for q in q_list:
    sheet_factor[q] = 2 * quad(lambda s: d / np.pi / (s*s + d*d), 0, np.inf,
                               weight='cos', wvar=q)[0]
    assert abs(sheet_factor[q] - np.exp(-q * d)) < 1e-6

# ---------- damped motion of the two face charges ----------
low0, high0 = branches(q_main)
split0 = high0 - low0
g = sheet_factor[q_main]
coupling = Ep**2 / 2 * np.array([[1, -g], [-g, 1]])
dynamics = np.block([[np.zeros((2, 2)), np.eye(2)],
                     [-coupling, -gamma * np.eye(2)]])
rates = np.linalg.eigvals(dynamics)
low_damped, high_damped = np.sort(rates.imag[rates.imag > 0])
assert np.allclose(rates.real, -gamma / 2, atol=1e-8)
assert abs(low_damped - np.sqrt(low0**2 - gamma**2 / 4)) < 1e-5
assert abs(high_damped - np.sqrt(high0**2 - gamma**2 / 4)) < 1e-5
x_limit = np.sqrt(1 - (1 - gamma**2 / Ep**2)**2)
qd_limit = -np.log(x_limit)
qd_search = brentq(lambda y: np.diff(branches(y / d))[0] - gamma, 0.1, 8)
assert abs(qd_limit - qd_search) < 1e-8

# ---------- retardation: Maxwell film modes ----------
def maxwell_condition(E, q, even):
    eps = 1 - Ep**2 / E**2
    outside = np.sqrt(q**2 - (E / hbar_c)**2)
    inside = np.sqrt(q**2 - eps * (E / hbar_c)**2)
    t = np.tanh(inside * d / 2)
    return eps * outside + inside * (1 / t if even else t)


def negative_count(E, q, n_film=40):
    """Inertia of the magnetic-field equation; it jumps at a film mode."""
    film = film_mask(n_film)
    inverse_eps = np.where(film > 0, 1 / (1 - Ep**2 / E**2), 1.0)
    mass = q**2 * inverse_eps - (E / hbar_c)**2
    diagonal, off = assemble(inverse_eps, mass, d / n_film)
    return int(np.sum(eigvalsh_tridiagonal(diagonal, off) < 0))


retarded = []
for even in (True, False):
    root = brentq(maxwell_condition, 0.1, 0.9999 * Ep, args=(q_main, even))
    jump = negative_count(root * 1.001, q_main) \
        - negative_count(root * 0.999, q_main)
    assert abs(jump) == 1
    retarded.append(root)

# ---------- electron pressure: hydrodynamic film with hard walls ----------
density = sc.epsilon_0 * sc.m_e * (Ep * sc.e / sc.hbar)**2 / sc.e**2
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
hbar_vf = sc.hbar**2 * k_fermi / sc.m_e / sc.e * 1e9          # eV nm
fermi_energy = (sc.hbar * k_fermi)**2 / (2 * sc.m_e) / sc.e
hbar_beta = np.sqrt(3 / 5) * hbar_vf


def pressure_condition(E, q, even):
    p = np.sqrt(q**2 + (Ep**2 - E**2) / hbar_beta**2)
    tq, tp = np.tanh(q * d / 2), np.tanh(p * d / 2)
    if even:
        return p * tp * (1 - (E / Ep)**2 * (1 + 1 / tq)) + q
    return p / tp * (1 - (E / Ep)**2 * (1 + tq)) + q


def pressure_matrix_mode(q, even, size=500):
    """Density in cosines with zero wall current, direct Coulomb coupling."""
    n = 2 * np.arange(size) + (0 if even else 1)
    K = q**2 + (n * np.pi / d)**2
    norm = np.where(n == 0, d, d / 2)
    u = 1 / np.sqrt(norm * K)
    sign = -1 if even else 1
    strength = Ep**2 * q * (1 + sign * np.exp(-q * d))
    matrix = np.diag(Ep**2 + hbar_beta**2 * K) - strength * np.outer(u, u)
    return np.sqrt(eigvalsh(matrix, subset_by_index=[0, 0])[0])


pressure = []
for even, start in ((True, low0), (False, high0)):
    root = brentq(pressure_condition, start, 1.1 * start, args=(q_main, even))
    assert abs(root - pressure_matrix_mode(q_main, even)) < 1e-5
    pressure.append(root)

# ---------- dielectric coating on both faces ----------
n_main = 40
w_coat, _ = fem_modes(q_main, d, n_main, int(round(coat_nm / d * n_main)),
                      coat_eps)
coated = Ep * np.sqrt(w_coat)

# ---------- beam geometry and remaining scales ----------
rest_eV = sc.m_e * sc.c**2 / sc.e
beam_eV = beam_keV * 1e3
k_beam = np.sqrt(beam_eV * (beam_eV + 2 * rest_eV)) / hbar_c
angle = q_main / k_beam * 1e3
dq = k_beam * angle_spread_mrad * 1e-3
split_near = np.diff(branches(q_main - dq))[0]
split_far = np.diff(branches(q_main + dq))[0]
recoil = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18              # eV nm^2
q_pair = (-hbar_vf + np.sqrt(hbar_vf**2 + 4 * recoil * low0)) / (2 * recoil)
thermal_ratio = sc.k * temperature / sc.e / fermi_energy

# ---------- printed numbers ----------
print(f"plasma energy Ep = {Ep:.1f} eV, damping = {gamma:.1f} eV")
print(f"film thickness d = {d:.1f} nm")
print(f"single-surface energy Ep/sqrt2 = {Es:.3f} eV")
for q in q_list:
    lo, hi = branches(q)
    x = np.exp(-q * d)
    print(f"q = {q:.1f} 1/nm: qd = {q*d:.1f}, exp(-qd) = {x:.4f}")
    print(f"  lower = {lo:.3f} eV, upper = {hi:.3f} eV")
    print(f"  splitting = {hi-lo:.4f} eV, over (Es exp(-qd)) = "
          f"{(hi-lo)/(Es*x):.4f}")
print(f"largest finite-element deviation = {largest_deviation:.1e} eV")
print(f"finite-element slope d ln(splitting)/d(qd), qd 2 to 4 = "
      f"{fem_slope:.4f}")
print(f"largest qd with splitting >= damping = {qd_limit:.3f}")
print(f"  for this film: q = {qd_limit/d:.3f} 1/nm")
print(f"beam energy = {beam_keV:.0f} keV, wavenumber = {k_beam:.1f} 1/nm")
print(f"main case q = {q_main:.1f} 1/nm: scattering angle = {angle:.4f} mrad")
print(f"angle spread +-{angle_spread_mrad:.2f} mrad: dq = +-{dq:.4f} 1/nm")
print(f"  splitting from {split_far:.3f} to {split_near:.3f} eV")
print("neglected effects at the main case (lower, upper, splitting in eV):")
print(f"  ideal film: {low0:.3f}, {high0:.3f}, {split0:.3f}")
print(f"  damping: {low_damped:.3f}, {high_damped:.3f}, "
      f"{high_damped-low_damped:.3f}")
for name, pair in (("retardation", retarded), ("pressure", pressure),
                   ("coating", coated)):
    print(f"  {name}: {pair[0]:.3f}, {pair[1]:.3f}, {pair[1]-pair[0]:.3f}")
    print(f"    thickness inferred by ideal formula = "
          f"{inferred_thickness(pair[0], pair[1], q_main):.3f} nm")
print(f"coating: {coat_nm:.1f} nm per face, permittivity {coat_eps:.1f}")
print(f"light wavenumber at upper branch = {high0/hbar_c:.4f} 1/nm")
print(f"electron density = {density*1e-27:.1f} 1/nm^3")
print(f"Fermi energy = {fermi_energy:.2f} eV, hbar*vF = {hbar_vf:.3f} eV nm")
print(f"surface-scattering width scale hbar*vF/d = {hbar_vf/d:.3f} eV")
print(f"bulk pair onset at lower-branch energy: q = {q_pair:.2f} 1/nm")
print(f"kT/EF at {temperature:.0f} K = {thermal_ratio:.5f}")
print("verified")
```

Output:

```
plasma energy Ep = 15.0 eV, damping = 1.0 eV
film thickness d = 5.0 nm
single-surface energy Ep/sqrt2 = 10.607 eV
q = 0.1 1/nm: qd = 0.5, exp(-qd) = 0.6065
  lower = 6.653 eV, upper = 13.444 eV
  splitting = 6.7905 eV, over (Es exp(-qd)) = 1.0555
q = 0.2 1/nm: qd = 1.0, exp(-qd) = 0.3679
  lower = 8.433 eV, upper = 12.405 eV
  splitting = 3.9722 eV, over (Es exp(-qd)) = 1.0180
q = 0.4 1/nm: qd = 2.0, exp(-qd) = 0.1353
  lower = 9.863 eV, upper = 11.302 eV
  splitting = 1.4388 eV, over (Es exp(-qd)) = 1.0023
q = 0.8 1/nm: qd = 4.0, exp(-qd) = 0.0183
  lower = 10.509 eV, upper = 10.703 eV
  splitting = 0.1943 eV, over (Es exp(-qd)) = 1.0000
largest finite-element deviation = 6.7e-05 eV
finite-element slope d ln(splitting)/d(qd), qd 2 to 4 = -1.0012
largest qd with splitting >= damping = 2.363
  for this film: q = 0.473 1/nm
beam energy = 200 keV, wavenumber = 2505.3 1/nm
main case q = 0.2 1/nm: scattering angle = 0.0798 mrad
angle spread +-0.02 mrad: dq = +-0.0501 1/nm
  splitting from 3.070 to 5.169 eV
neglected effects at the main case (lower, upper, splitting in eV):
  ideal film: 8.433, 12.405, 3.972
  damping: 8.418, 12.395, 3.977
  retardation: 8.346, 12.216, 3.870
    thickness inferred by ideal formula = 5.059 nm
  pressure: 8.501, 12.555, 4.054
    thickness inferred by ideal formula = 4.953 nm
  coating: 6.636, 10.946, 4.311
    thickness inferred by ideal formula = 3.855 nm
coating: 2.0 nm per face, permittivity 3.0
light wavenumber at upper branch = 0.0629 1/nm
electron density = 163.2 1/nm^3
Fermi energy = 10.89 eV, hbar*vF = 1.288 eV nm
surface-scattering width scale hbar*vF/d = 0.258 eV
bulk pair onset at lower-branch energy: q = 5.61 1/nm
kT/EF at 300 K = 0.00237
verified
```
